# Why truncated cubic force constants can overdamp long acoustic waves: a program that tests the result

```python
# Result under test: an acoustic phonon of small wavevector q has cubic matrix
# elements V ~ q if the cubic constants obey the translational sum rule.
# Cutting distant pair terms but keeping their on-site parts leaves V finite
# in a crystal without inversion, so the relaxation rate goes as 1/q, not q.
# Units inside: nm, ps, atomic mass unit u. Springs: K (quadratic), G (cubic).
# Models: full; rebuilt = third shell removed consistently;
# faulty = third-shell pair terms removed, their on-site terms kept.
import itertools
import numpy as np
from scipy import constants as sc

AMU = sc.atomic_mass
HBAR = sc.hbar / AMU * 1e6
TEMP = 300.0
BETA = sc.hbar / (sc.k * TEMP) * 1e12
A0 = 0.587
MASS = np.array([115.0, 31.0])
EQUAL = np.full(2, MASS.mean())
MCELL = MASS.sum()
SPRING = {1: 80.0, 2: 7.0, 3: 0.5}          # N/m
ANH = 10.0                                # G = -ANH*K/length
TAU = A0 / 4 * np.ones(3)
CELL = A0 / 2 * np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0.]])
RECIP = 2 * np.pi * np.linalg.inv(CELL).T
I3 = np.eye(3)


def cubic_tensor(r, K, G):
    L = np.linalg.norm(r)
    n = r / L
    nnn = np.einsum('a,b,c->abc', n, n, n)
    dn = (np.einsum('ab,c->abc', I3, n) + np.einsum('ac,b->abc', I3, n)
          + np.einsum('bc,a->abc', I3, n))
    return (G - 3 * K / L) * nnn + K / L * dn


BONDS = []                                # i, j, r, K, G, tensor, shell


def add_bond(i, j, r, shell):
    K = SPRING[shell] / (AMU * 1e24)
    G = -ANH * K / np.linalg.norm(r)
    BONDS.append((i, j, r, K, G, cubic_tensor(r, K, G), shell))


for cell in itertools.product(range(-2, 3), repeat=3):
    R = np.array(cell) @ CELL
    d2 = round(16 * np.sum((R + TAU)**2) / A0**2)
    if d2 in (3, 11):
        add_bond(0, 1, R + TAU, 1 if d2 == 3 else 3)
    if round(16 * np.sum(R**2) / A0**2) == 8 and cell > (0, 0, 0):
        add_bond(0, 0, R, 2)
        add_bond(1, 1, R, 2)
assert [sum(b[6] == s for b in BONDS) for s in (1, 2, 3)] == [4, 12, 12]


def dynamical(k, mass, hessians=None):
    D = np.zeros((len(k), 2, 3, 2, 3), complex)
    for m, (i, j, r, K, G, t, s) in enumerate(BONDS):
        H = K * np.outer(r, r) / (r @ r) if hessians is None else hessians[m]
        p = np.exp(1j * (k @ r))[:, None, None]
        D[:, i, :, i, :] += H
        D[:, j, :, j, :] += H
        D[:, i, :, j, :] -= H * p
        D[:, j, :, i, :] -= H * p.conj()
    root = np.sqrt(np.repeat(mass, 3))
    return D.reshape(-1, 6, 6) / np.outer(root, root)


def modes(k, mass):
    w2, e = np.linalg.eigh(dynamical(k, mass))
    return np.sqrt(np.abs(w2)), e / np.sqrt(np.repeat(mass, 3))[:, None]


def vertices(q, pattern, k, U2, U3):
    """Cubic elements for patterns at q, k and -(k+q), all branch pairs."""
    w = pattern.reshape(2, 3)
    short, third, onsite = [np.zeros((len(k), 2, 3, 2, 3), complex)
                            for _ in range(3)]
    for i, j, r, K, G, t, shell in BONDS:
        M = third if shell == 3 else short
        B = np.tensordot(w[j] * np.exp(1j * (q @ r)) - w[i], t, 1)
        p2 = np.exp(1j * (k @ r))[:, None, None]
        p3 = p2.conj() * np.exp(-1j * (q @ r))
        M[:, i, :, i, :] += B
        M[:, j, :, j, :] += B * np.exp(-1j * (q @ r))
        M[:, j, :, i, :] -= B * p2
        M[:, i, :, j, :] -= B * p3
        if shell == 3:
            onsite[:, j, :, j, :] += np.tensordot(w[j], t, 1)
            onsite[:, i, :, i, :] -= np.tensordot(w[i], t, 1)
    left, right = np.swapaxes(U2, 1, 2), U3.conj()
    S, T, O = [left @ M.reshape(-1, 6, 6) @ right
               for M in (short, third, onsite)]
    return {'full': S + T, 'rebuilt': S, 'faulty': S + O}


def gauss(x, s):
    return np.exp(-0.5 * (x / s)**2) / (s * np.sqrt(2 * np.pi))


def rates(q, branch, k, known, mass, sigma):
    """Same-branch absorption, inter-branch absorption, decay (1/ps)."""
    wq, Uq = modes(q[None], mass)
    w0 = wq[0, branch]
    w2, U2 = known
    w3, U3 = modes(k + q, mass)
    V = vertices(q, Uq[0][:, branch], k, U2, U3)
    a, b = w2[:, :, None], w3[:, None, :]
    na, nb = 1 / np.expm1(BETA * a), 1 / np.expm1(BETA * b)
    # Energy conservation fixes the final occupation of an absorption.
    n_shell = 1 / np.expm1(BETA * (a + w0))
    pre = np.pi * HBAR / (4 * len(k)) / (w0 * a * b)
    absorb = pre * (na - n_shell) * gauss(b - a - w0, sigma)
    decay = 0.5 * pre * (1 + na + nb) * gauss(a + b - w0, sigma)
    out = {}
    for name, v in V.items():
        v2 = np.abs(v)**2
        x = (v2 * absorb).sum(0)
        out[name] = np.array([np.trace(x), x.sum() - np.trace(x),
                              (v2 * decay).sum()])
    return out


def grid(n, shift):
    f = np.array(list(itertools.product(range(n), repeat=3)), float)
    return ((f + shift) / n) @ RECIP


# Cubic elements against differentiation of the nonlinear crystal energy.
base = (RECIP[0] + 2 * RECIP[1] + 3 * RECIP[2]) / 7
q1, q2 = base, 2 * base
U1, U2, U3 = [modes(x[None], MASS)[1] for x in (q1, q2, q1 + q2)]
test_pattern = U1[0][:, 1] * np.exp(0.7j)
v_formula = vertices(q1, test_pattern, q2[None], U2, U3)['full'][0, 2, 3]
triple = [(q1, test_pattern), (q2, U2[0][:, 2]), (-q1 - q2, U3[0][:, 3].conj())]


def crystal_energy(amp):
    def shift(b, x):
        return sum(2 * c * (p.reshape(2, 3)[b] * np.exp(1j * (g @ x))).real
                   for c, (g, p) in zip(amp, triple))
    total = 0.0
    for cell_number in range(7):
        for i, j, r, K, G, t, s in BONDS:
            x = cell_number * CELL[0] + i * TAU
            d = np.linalg.norm(r + shift(j, x + r) - shift(i, x))
            d -= np.linalg.norm(r)
            total += K * d**2 / 2 + G * d**3 / 6
    return total / 7


h = 5e-4
v_numeric = sum(np.prod(s) * crystal_energy(h * np.array(s))
                for s in itertools.product((1, -1), repeat=3)) / (8 * h**3)
assert abs(v_numeric - 2 * v_formula.real) < 2e-3 * abs(v_formula)

# Small-q elements against strained and rigidly shifted crystals.
qhat = np.array([1., 1, 0]) / np.sqrt(2)
uhat = np.array([1., -1, 0]) / np.sqrt(2)
k0 = np.array([3.1, 1.7, 0.8])


def elements(qabs):
    q = qabs * qhat
    wq, Uq = modes(q[None], MASS)
    k = (k0 - q / 2)[None]
    V = vertices(q, Uq[0][:, 0], k, modes(k, MASS)[1], modes(k + q, MASS)[1])
    return {n: np.abs(np.diag(v[0])) * np.sqrt(MCELL) for n, v in V.items()}


w_slow, U_slow = modes(0.01 * qhat[None], MASS)
speed = w_slow[0, 0] / 0.01
assert abs(uhat @ U_slow[0][:3, 0]) * np.sqrt(MCELL) > 0.999


def strained_squares(eta):
    F = I3 + eta * np.outer(uhat, qhat)
    s = np.zeros(3)
    for _ in range(7):
        hess, grad, H = [], np.zeros(3), np.zeros((3, 3))
        for i, j, r0, K, G, t, shell in BONDS:
            r = F @ r0 + (j - i) * s
            L = np.linalg.norm(r)
            n, x = r / L, L - np.linalg.norm(r0)
            p1, p2 = K * x + G * x**2 / 2, K + G * x
            hb = p2 * np.outer(n, n) + p1 / L * (I3 - np.outer(n, n))
            hess.append(hb)
            if i != j:
                grad += p1 * n
                H += hb
        s -= np.linalg.solve(H, grad)
    return np.linalg.eigvalsh(dynamical(k0[None], MASS, hess))[0]


strain_slope = (strained_squares(1e-4) - strained_squares(-1e-4)) / 2e-4
el = elements(0.002)['full'] / 0.002
assert np.max(np.abs(el - np.abs(strain_slope))) < 5e-3 * np.max(el)

T_onsite = sum(b[5] for b in BONDS if b[6] == 3)
T_near = sum(b[5] for b in BONDS if b[6] == 1)
anchor = np.zeros((6, 6))
anchor[:3, :3] = -np.tensordot(uhat, T_onsite, 1) / MASS[0]
anchor[3:, 3:] = np.tensordot(uhat, T_onsite, 1) / MASS[1]


def shift_slope(k):
    D, eps = dynamical(k, MASS), 1e-6
    return (np.linalg.eigvalsh(D + eps * anchor)
            - np.linalg.eigvalsh(D - eps * anchor)) / (2 * eps)


rigid = np.abs(shift_slope(k0[None])[0])
bad = elements(1e-4)['faulty']
assert np.max(np.abs(bad - rigid)[:3]) < 0.02 * np.max(rigid[:3])
# No interference at first order: the added square is quadratic in q.
gain = [elements(x)['faulty'][2]**2 - rigid[2]**2 for x in (0.02, 0.04)]
assert abs(gain[1] / gain[0] - 4) < 0.2

# Golden-rule decay against time evolution of a mode with many partners.
step = 0.2
levels = np.arange(-300, 301) * step
Hm = np.diag(np.r_[0.0, levels])
Hm[0, 1:] = Hm[1:, 0] = np.sqrt(step / (2 * np.pi))
ev, vec = np.linalg.eigh(Hm)
survival = abs(np.sum(vec[0]**2 * np.exp(-2j * ev)))**2
assert abs(survival / np.exp(-2) - 1) < 0.03

# Rates and their small-q laws.
SV = 0.2                                  # velocity smearing, km/s; narrower: B falls, q* rises
kg = grid(24, np.array([0.37, 0.61, 0.23]))
known = modes(kg, MASS)


def slow_rates(qabs, k=kg, kn=known, mass=MASS, sv=SV):
    return rates(qabs * qhat, 0, k, kn, mass, sv * qabs)


r1, r2 = slow_rates(0.001), slow_rates(0.002)
power = {n: np.log2(r2[n][0] / r1[n][0]) for n in r1}
assert abs(power['full'] - 1) < 0.05 and abs(power['rebuilt'] - 1) < 0.05
assert abs(power['faulty'] + 1) < 0.05
known_eq = modes(kg, EQUAL)
e1, e2 = [slow_rates(x, kn=known_eq, mass=EQUAL) for x in (0.001, 0.002)]
power_eq = np.log2(e2['faulty'][0] / e1['faulty'][0])
assert abs(power_eq - 1) < 0.1

# Limit of the faulty rate from rigid-shift slopes and group velocities,
# taken at the midpoints between k and k+q for q = 0.001 1/nm.
dk = 1e-4
mid = kg + 0.0005 * qhat
w_mid = modes(mid, MASS)[0]
vel = (modes(mid + dk * qhat, MASS)[0]
       - modes(mid - dk * qhat, MASS)[0]) / (2 * dk)
minus_dn = BETA / (4 * np.sinh(BETA * w_mid / 2)**2)
terms = (np.pi * HBAR / (4 * len(kg)) * shift_slope(mid)**2 / MCELL
         / w_mid**2 * minus_dn * gauss(vel - speed, SV))
A_lim = terms.sum()
window_ratio = np.sum(terms * vel / speed) / A_lim
A_rate = r1['faulty'][0] * 0.001
assert abs(A_rate / A_lim - 1) < 0.05, (A_rate, A_lim, window_ratio)
B_lim = r1['full'][0] / 0.001
q_star = np.sqrt(A_lim / B_lim)

qs = np.array([0.01, 0.02, 0.05, 0.1, 0.2, 0.5, 1.0])
table = [slow_rates(x) for x in qs]
kg2 = grid(21, np.array([0.19, 0.43, 0.71]))
alt = slow_rates(0.1, k=kg2, kn=modes(kg2, MASS), sv=0.15)
change = {n: alt[n][0] / table[3][n][0] - 1 for n in alt}
assert max(abs(x) for x in change.values()) < 0.25, change


def heat_ratio(qmax):
    Q = np.linspace(0.01, qmax, 2000)
    tot = {}
    for n in ('full', 'rebuilt', 'faulty'):
        g = np.exp(np.interp(np.log(Q), np.log(qs),
                             np.log([t[n][0] for t in table])))
        tot[n] = np.sum(Q**2 / g)
    return tot['faulty'] / tot['full'], tot['rebuilt'] / tot['full']


# Sizes of neglected effects.
q_th = np.array([4.0, 1.7, 0.9])
width = np.mean([rates(q_th, b, kg, known, MASS, 0.5)['full'].sum()
                 for b in range(3)])
wk = known[0]
occ = 1 / np.expm1(BETA * wk)
u2 = HBAR / (2 * len(kg)) * np.einsum('kbj,kj->b', np.abs(known[1])**2,
                                      (2 * occ + 1) / wk)
rms = np.sqrt(u2.reshape(2, 3).mean(1))
bond = np.linalg.norm(TAU)
w_to = modes(1e-4 * qhat[None], MASS)[0][0, 5]
Z_eff, eps_inf = 2.5, 9.6                 # rough polar inputs
mu = MASS.prod() / MCELL * AMU
wp2 = (Z_eff * sc.e)**2 / (sc.epsilon_0 * eps_inf * mu * A0**3 / 4 * 1e-27)
w_lo = np.sqrt(w_to**2 + wp2 * 1e-24)

to_ev = AMU * 1e3 / sc.e
print(f"lattice constant {A0} nm; masses {MASS[0]}, {MASS[1]} u; T {TEMP} K")
print("springs, shells 1,2,3 (N/m):", *SPRING.values(), "; -G*length/K:", ANH)
print(f"bond length {bond:.4f} nm; third-shell distance {A0*np.sqrt(11)/4:.4f} nm")
print(f"slow transverse speed along [110]: {speed:.3f} km/s")
print(f"false on-site constant |T_xyz|: {abs(T_onsite[0,1,2])*to_ev:.4f} eV/A^3")
print(f"first-shell on-site constant: {abs(T_near[0,1,2])*to_ev:.3f} eV/A^3")
print(f"energy-derivative test: numeric {v_numeric:.3f},"
      f" formula {2*v_formula.real:.3f} u^-1/2 nm^-1 ps^-2")
print("sample mode k (1/nm):", *k0, "; third branch")
print(f"sample frequency {modes(k0[None],MASS)[0][0,2]/(2*np.pi):.3f} THz")
print(f"strain slope |d(w^2)/d(eta)| at fixed cell-to-cell phase: {abs(strain_slope[2]):.2f} ps^-2;"
      f" from element/q: {el[2]:.2f}")
print(f"rigid-shift slope |d(w^2)/du|: {rigid[2]:.3f} ps^-2/nm;"
      f" from faulty element: {bad[2]:.3f}")
print("|V|*sqrt(cell mass), ps^-2/nm: q(1/nm), full, rebuilt, faulty")
for x in (0.001, 0.01, 0.1):
    v = elements(x)
    print(f"  {x:5.3f} {v['full'][2]:10.4f} {v['rebuilt'][2]:10.4f}"
          f" {v['faulty'][2]:10.4f}")
print(f"added |V|^2 on doubling q: factor {gain[1]/gain[0]:.3f}")
print(f"golden-rule test survival: {survival:.4f}; exponential {np.exp(-2):.4f}")
print("rate exponents 0.001-0.002/nm: full, rebuilt, faulty:",
      *[f"{power[n]:.3f}" for n in ('full', 'rebuilt', 'faulty')])
print(f"equal masses {EQUAL[0]} u: faulty exponent {power_eq:.3f};"
      f" faulty/full rate {e1['faulty'][0]/e1['full'][0]:.3f}")
print(f"A from rigid shifts {A_lim*1e3:.5f}, from rate"
      f" {A_rate*1e3:.5f} (1/ns)(1/nm)")
print(f"mean v/c in the smeared window (off-shell factor): {window_ratio:.4f}")
print(f"B = full rate/q: {B_lim*1e3:.4f} nm/ns")
print(f"crossover q* = {q_star:.4f} 1/nm; wavelength {2*np.pi/q_star:.1f} nm")
print("same-branch rates, 1/ns: q(1/nm), f(THz), full, rebuilt, faulty, faulty/full")
for x, t in zip(qs, table):
    f = modes(x * qhat[None], MASS)[0][0, 0] / (2 * np.pi)
    a, b, c = [t[n][0] * 1e3 for n in ('full', 'rebuilt', 'faulty')]
    print(f"  {x:4.2f} {f:8.5f} {a:10.4f} {b:10.4f} {c:10.4f} {c/a:9.3f}")
print("inter-branch and decay rates, 1/ns: q, full inter, decay; faulty inter, decay")
for x, t in list(zip(qs, table))[-2:]:
    print(f"  {x:4.2f}", *[f"{v*1e3:.4f}" for n in ('full', 'faulty')
                          for v in t[n][1:]])
print("other grid and smearing at q=0.1: change of full, faulty:",
      *[f"{100*change[n]:.1f}%" for n in ('full', 'faulty')])
for x in (0.1, 1.0):
    a, b = heat_ratio(x)
    print(f"same-branch heat integral q=0.01-{x}/nm: faulty/full {a:.3f}, rebuilt/full {b:.3f}")
print(f"thermal linewidth sample {width:.4f} 1/ps;"
      f" slow-wave q at equal frequency {width/speed:.4f} 1/nm")
print(f"boundary rate speed/(1 um): {speed:.3f} 1/ns")
print(f"rms displacement per axis: {rms[0]*1e3:.2f}, {rms[1]*1e3:.2f} pm;"
      f" 10*rms/bond: {10*rms[0]/bond:.3f}, {10*rms[1]/bond:.3f}")
print(f"rough polar inputs: charge {Z_eff} e, dielectric constant {eps_inf}")
print(f"optical frequency {w_to/(2*np.pi):.2f} THz; with polar term"
      f" {w_lo/(2*np.pi):.2f} THz")
print("OK")
```

It prints:

```
lattice constant 0.587 nm; masses 115.0, 31.0 u; T 300.0 K
springs, shells 1,2,3 (N/m): 80.0 7.0 0.5 ; -G*length/K: 10.0
bond length 0.2542 nm; third-shell distance 0.4867 nm
slow transverse speed along [110]: 1.733 km/s
false on-site constant |T_xyz|: 0.0823 eV/A^3
first-shell on-site constant: 19.659 eV/A^3
energy-derivative test: numeric -673.862, formula -673.863 u^-1/2 nm^-1 ps^-2
sample mode k (1/nm): 3.1 1.7 0.8 ; third branch
sample frequency 2.544 THz
strain slope |d(w^2)/d(eta)| at fixed cell-to-cell phase: 4.00 ps^-2; from element/q: 4.00
rigid-shift slope |d(w^2)/du|: 2.123 ps^-2/nm; from faulty element: 2.123
|V|*sqrt(cell mass), ps^-2/nm: q(1/nm), full, rebuilt, faulty
  0.001     0.0040     0.0114     2.1225
  0.010     0.0400     0.1138     2.1247
  0.100     0.4032     1.1385     2.3275
added |V|^2 on doubling q: factor 4.001
golden-rule test survival: 0.1354; exponential 0.1353
rate exponents 0.001-0.002/nm: full, rebuilt, faulty: 1.000 1.000 -0.997
equal masses 73.0 u: faulty exponent 1.000; faulty/full rate 1.157
A from rigid shifts 0.00124, from rate 0.00124 (1/ns)(1/nm)
mean v/c in the smeared window (off-shell factor): 0.9447
B = full rate/q: 0.7696 nm/ns
crossover q* = 0.0401 1/nm; wavelength 156.8 nm
same-branch rates, 1/ns: q(1/nm), f(THz), full, rebuilt, faulty, faulty/full
  0.01  0.00276     0.0077     0.0089     0.1325    17.214
  0.02  0.00552     0.0154     0.0177     0.0795     5.168
  0.05  0.01379     0.0384     0.0442     0.0688     1.790
  0.10  0.02758     0.0768     0.0884     0.1003     1.307
  0.20  0.05516     0.1504     0.1736     0.1789     1.189
  0.50  0.13784     0.3584     0.4171     0.4169     1.163
  1.00  0.27515     0.6781     0.7888     0.7837     1.156
inter-branch and decay rates, 1/ns: q, full inter, decay; faulty inter, decay
  0.50 0.6177 0.0000 0.7205 0.0000
  1.00 1.5976 0.0000 1.8755 0.0000
other grid and smearing at q=0.1: change of full, faulty: 0.4% -1.6%
same-branch heat integral q=0.01-0.1/nm: faulty/full 0.603, rebuilt/full 0.869
same-branch heat integral q=0.01-1.0/nm: faulty/full 0.857, rebuilt/full 0.860
thermal linewidth sample 0.0098 1/ps; slow-wave q at equal frequency 0.0056 1/nm
boundary rate speed/(1 um): 1.733 1/ns
rms displacement per axis: 10.31, 10.46 pm; 10*rms/bond: 0.406, 0.412
rough polar inputs: charge 2.5 e, dielectric constant 9.6
optical frequency 8.24 THz; with polar term 9.55 THz
OK
```
